# Polarizability of hydrogen ns states with the degenerate np state excluded: a program that tests the result

```python
# Result under test: for hydrogen ns states (fixed nucleus, no spin), the static
# dipole polarizability with the degenerate np state left out of the sum is
#     alpha_n = n^4 (2 n^2 + 7) / 2      (atomic units).
# Symbols: u = r*R_ns, v = u' + (1 - 1/r) u (unnormalized np function),
# w = radial first-order function, orthogonal to np:
#     w = (n^2/2)(r^2 u' - 3 r u) + (11 n^4/4) v,
# h1 = -1/2 d^2/dr^2 + 1/r^2 - 1/r + 1/(2 n^2), F = field along z.
# Reference side: diagonalization in a Laguerre basis and sums over its states.
import numpy as np
import sympy as sp
from math import factorial, sqrt
from scipy.special import eval_genlaguerre, gammaln
from scipy.constants import physical_constants as pc

HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
FIELD_UNIT = pc["atomic unit of electric field"][0] * 1e-10  # V/angstrom

# ---- operator identities for general n, using only the equation for u ----
rs, ns = sp.symbols("r n", positive=True)
us = sp.Function("u")(rs)
Q = 1 / ns**2 - 2 / rs


def h1(f):
    g = -sp.diff(f, rs, 2) / 2 + (1/rs**2 - 1/rs + 1/(2*ns**2)) * f
    g = sp.expand(g.doit())
    g = g.subs(sp.diff(us, rs, 3), sp.diff(Q, rs)*us + Q*sp.diff(us, rs))
    return g.subs(sp.diff(us, rs, 2), Q * us)


du = sp.diff(us, rs)
vs = du + (1 - 1 / rs) * us
assert sp.simplify(h1(vs)) == 0
assert sp.simplify(h1(rs**2 * du) - (3 - 2 * rs / ns**2) * us) == 0
assert sp.simplify(h1(rs * us) - (us - vs)) == 0
particular = ns**2 / 2 * (rs**2 * du - 3 * rs * us)
assert sp.simplify(h1(particular) + rs*us - 3*ns**2/2*vs) == 0

# ---- radial grid (Gauss-Legendre) and explicit hydrogen functions ----
R_MAX = 500.0
nodes, weights = np.polynomial.legendre.leggauss(800)
r = 0.5 * R_MAX * (nodes + 1)
wt = 0.5 * R_MAX * weights


def integral(f):
    return float(np.sum(wt * f))


def hydrogen(n, l):
    norm = sqrt((2/n)**3 * factorial(n-l-1) / (2*n*factorial(n+l)))
    x = 2 * r / n
    return norm*r*x**l*np.exp(-x/2)*eval_genlaguerre(n-l-1, 2*l+1, x)


def s_derivative(n):
    u = hydrogen(n, 0)
    du_dr = u / r - u / n
    if n > 1:
        norm = sqrt((2/n)**3 * factorial(n-1) / (2*n*factorial(n)))
        x = 2 * r / n
        du_dr -= norm*r*np.exp(-x/2)*(2/n)*eval_genlaguerre(n-2, 2, x)
    return du_dr


# ---- Laguerre basis, one exponent for all states ----
LAM, NB, LMAX = 0.4, 60, 3


def channel(l):
    x, a = 2 * LAM * r, 2 * l + 2
    phi, dphi = np.zeros((NB, r.size)), np.zeros((NB, r.size))
    for k in range(NB):
        c = sqrt(2*LAM) * np.exp(0.5*(gammaln(k+1) - gammaln(k+a+1)))
        envelope = c * x**(l+1) * np.exp(-x/2)
        phi[k] = envelope * eval_genlaguerre(k, a, x)
        dphi[k] = ((l+1)/x - 0.5) * phi[k]
        if k > 0:
            dphi[k] -= envelope * eval_genlaguerre(k-1, a+1, x)
    dphi *= 2 * LAM
    overlap = (phi * wt) @ phi.T
    assert np.max(np.abs(overlap - np.eye(NB))) < 1e-9
    potential = l*(l+1)/(2*r**2) - 1/r
    ham = 0.5*(dphi*wt) @ dphi.T + (phi*wt*potential) @ phi.T
    energy, vec = np.linalg.eigh(0.5 * (ham + ham.T))
    return energy, vec.T @ phi


channels = [channel(l) for l in range(LMAX + 1)]
p_energy, p_states = channels[1]

# ---- closed forms against quadrature and sums over states, n = 1..5 ----
table, max_w_error = [], 0.0
for n in range(1, 6):
    u, up = hydrogen(n, 0), s_derivative(n)
    v = up + (1 - 1/r) * u
    g = r**2 * up - 3 * r * u
    assert abs(integral(u*u) - 1) < 1e-10
    assert abs(integral(r*u*u) / (1.5*n**2) - 1) < 1e-9
    assert abs(integral(r**2*u*u) / (n**2*(5*n**2+1)/2) - 1) < 1e-9
    assert abs(integral(v*v) - (n**2-1)/n**2) < 1e-9
    assert abs(integral(v*r*u) - 1.5*(n**2-1)) < 1e-8
    assert abs(integral(v*g) + 5.5*(n**2-1)) < 1e-7
    if n > 1:
        np_state = hydrogen(n, 1)
        assert np.max(np.abs(v + sqrt(n**2-1)/n*np_state)) < 1e-9
        dip = abs(integral(np_state*r*u))
        assert abs(dip - 1.5*n*sqrt(n**2-1)) < 1e-8
    e_n = -0.5 / n**2
    keep = np.abs(p_energy - e_n) > 1e-7
    assert np.sum(~keep) == (1 if n > 1 else 0)
    amp = p_states[keep] @ (wt * r * u)
    gap = p_energy[keep] - e_n
    alpha_sum = 2 / 3 * float(np.sum(amp**2 / gap))
    w_sum = -(amp / gap) @ p_states[keep]
    w = n**2/2*g + 11*n**4/4*v
    err = np.max(np.abs(w - w_sum)) / np.max(np.abs(w))
    max_w_error = max(max_w_error, err)
    assert err < 1e-6
    alpha_w = -2 / 3 * integral(u*r*w)
    alpha_formula = n**4 * (2*n**2 + 7) / 2
    assert abs(alpha_sum / alpha_formula - 1) < 1e-7
    assert abs(alpha_w / alpha_formula - 1) < 1e-7
    table.append((n, alpha_sum, alpha_formula))

# ---- 3s: parts of the result and contributions of single states ----
n = 3
e3 = -0.5 / n**2
u, up = hydrogen(3, 0), s_derivative(3)
v = up + (1 - 1/r) * u
g = r**2 * up - 3 * r * u
c_orth = -n**2/2 * integral(v*g) / integral(v*v)
part_particular = -2/3 * n**2/2 * integral(u*r*g)
part_orthogonal = -2/3 * c_orth * integral(u*r*v)
alpha3 = table[2][1]
assert abs(part_particular + part_orthogonal - alpha3) < 1e-4
single = {}
for m in (2, 4, 5, 6):
    d = integral(hydrogen(m, 1) * r * u)
    single[m] = 2/3 * d**2 / (-0.5/m**2 - e3)
rest = alpha3 - sum(single.values())
assert single[2] < 0 < rest

# ---- n = 3, m = 0 shell: effective Hamiltonian against full solution ----
size = NB * (LMAX + 1)
energies = np.concatenate([ch[0] for ch in channels])
Z = np.zeros((size, size))
for l in range(LMAX):
    ang = (l+1) / sqrt((2*l+1)*(2*l+3))
    block = ang * (channels[l][1]*wt*r) @ channels[l+1][1].T
    i, j = l*NB, (l+1)*NB
    Z[i:i+NB, j:j+NB] = block
    Z[j:j+NB, i:i+NB] = block.T
shell = np.where(np.abs(energies - e3) < 1e-7)[0]   # order 3s, 3p, 3d
others = np.setdiff1d(np.arange(size), shell)
assert len(shell) == 3
Zpq = Z[np.ix_(shell, others)]
W = (Zpq / (e3 - energies[others])) @ Zpq.T
Zpp = Z[np.ix_(shell, shell)]
assert abs(-2*W[0, 0] / alpha3 - 1) < 1e-7
assert abs(W[0, 2]) > 1.0       # 3s and 3d are coupled in second order
field = 1e-3                    # V/angstrom, chosen
F = field / FIELD_UNIT
effective = np.linalg.eigvalsh(F*Zpp + F**2*W)
full = np.linalg.eigvalsh(np.diag(energies) + F*Z)
nearest = np.argsort(np.abs(full - e3))[:3]
shifts = np.sort(full[nearest]) - e3
assert np.max(np.abs(shifts - effective)) < 1e-2*np.max(np.abs(W))*F**2
linear = np.max(np.linalg.eigvalsh(Zpp)) * F
assert abs((shifts[2] - shifts[0]) / 2 / linear - 1) < 1e-4
diagonal_term = -0.5 * alpha3 * F**2
assert abs(shifts[1] / diagonal_term - 1) > 0.1     # not a level shift

# ---- output ----
A3 = BOHR**3
print("Reduced polarizability of ns, angstrom^3: sum over states | formula")
for k, a_sum, a_formula in table:
    print(f"  n = {k}: {a_sum*A3:.5f} | {a_formula*A3:.5f}")
print(f"largest relative error of w, n = 1..5: {max_w_error:.1e}")
print(f"3s reduced polarizability: {alpha3:.4f} atomic units")
print(f"3s reduced polarizability: {alpha3*A3:.3f} angstrom^3")
print(f"3s energy without field: {e3*HARTREE:.5f} eV")
print(f"3s <r>: {integral(r*u*u)*BOHR:.4f} angstrom")
print(f"3s <r^2>: {integral(r*r*u*u)*BOHR**2:.4f} angstrom^2")
d33 = abs(integral(hydrogen(3, 1)*r*u))
print(f"|<3p|r|3s>| radial: {d33*BOHR:.4f} angstrom")
print(f"part from particular solution: {part_particular*A3:.3f} angstrom^3")
print(f"part from orthogonality term: {part_orthogonal*A3:.3f} angstrom^3")
for m, value in single.items():
    print(f"contribution of {m}p: {value*A3:.3f} angstrom^3")
print(f"contribution of all other p states: {rest*A3:.3f} angstrom^3")
print(f"field: {field:.4f} V/angstrom")
print(f"3s diagonal term -alpha F^2/2: {diagonal_term*HARTREE:.4e} eV")
print(f"3s-3d second-order coupling: {W[0, 2]*F**2*HARTREE:.4e} eV "
      "(sign depends on phases)")
for name, s in zip(("lower", "middle", "upper"), shifts):
    print(f"n = 3, m = 0 {name} level shift: {s*HARTREE:.4e} eV")
print(f"linear Stark shift of outer levels: {linear*HARTREE:.4e} eV")
print("all assertions hold")
```

It prints:

```
Reduced polarizability of ns, angstrom^3: sum over states | formula
  n = 1: 0.66683 | 0.66683
  n = 2: 17.78217 | 17.78217
  n = 3: 150.03702 | 150.03702
  n = 4: 739.73808 | 739.73808
  n = 5: 2639.54017 | 2639.54017
largest relative error of w, n = 1..5: 8.3e-13
3s reduced polarizability: 1012.5000 atomic units
3s reduced polarizability: 150.037 angstrom^3
3s energy without field: -1.51174 eV
3s <r>: 7.1439 angstrom
3s <r^2>: 57.9659 angstrom^2
|<3p|r|3s>| radial: 6.7353 angstrom
part from particular solution: 414.102 angstrom^3
part from orthogonality term: -264.065 angstrom^3
contribution of 2p: -1.253 angstrom^3
contribution of 4p: 121.584 angstrom^3
contribution of 5p: 14.186 angstrom^3
contribution of 6p: 4.387 angstrom^3
contribution of all other p states: 11.133 angstrom^3
field: 0.0010 V/angstrom
3s diagonal term -alpha F^2/2: -5.2097e-06 eV
3s-3d second-order coupling: -8.8412e-07 eV (sign depends on phases)
n = 3, m = 0 lower level shift: -4.7710e-03 eV
n = 3, m = 0 middle level shift: -8.9607e-06 eV
n = 3, m = 0 upper level shift: 4.7543e-03 eV
linear Stark shift of outer levels: 4.7626e-03 eV
all assertions hold
```
